**Crossing parabolas: barrier, Brønsted slope and neglected effects**

Two parabolas of equal curvature, with reorganisation energy $L$ and reaction energy $D$, cross at $B=(L+D)^2/(4L)$ above the reactant minimum when $|D|<L$. The slope $dB/dD$ at fixed $L$ is $(1+D/L)/2$, which is one half at $D=0$. The program asserts the barrier against the highest point of the lower envelope, and the slope against finite differences of a numerically located crossing. It also asserts the classical rate against a phase-space flux, the slopes for drifting $L$ and unequal curvatures, and the barrier and slope at $D=0$ with electronic coupling $V$. The transmission solver is compared with the analytic result for a sech² barrier. For $L=3$ eV and $D=-0.4$ eV the output gives a barrier of 0.563 eV and a slope of 0.433. At 500 K with $V=0.2$ eV, and for motion on the lower adiabatic surface alone, coupling, quantised vibration and tunnelling together raise the estimated proton-transfer rate by a factor of about $10^4$. Keeping both coupled states, which this program does not do, lowers the factor to about $2\times10^3$.

## Check in Python

```python
"""
Result under test: two parabolas of equal curvature K, minima a apart,
  E1 = K x^2/2,  E2 = K (x-a)^2/2 + D,  L = K a^2/2,
cross at height B = (L+D)^2/(4L) above the reactant minimum if |D| < L,
and dB/dD at fixed L is (1+D/L)/2, which is one half at D = 0.
D: reaction energy (negative = exothermic); L: reorganisation energy;
V: electronic coupling; energies in eV, lengths in nm, T in K.
The program also sizes coupling, unequal curvature, vibrational
quantisation and tunnelling for a proton-transfer example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, minimize_scalar

EV = const.e
KB = const.k / EV


def barrier_formula(L, D):
    return (L + D) ** 2 / (4 * L)


def crossing(K1, K2, a, D):
    """Position and height of the crossing, found by root search."""
    def gap(x):
        return 0.5 * K1 * x**2 - 0.5 * K2 * (x - a) ** 2 - D
    x = brentq(gap, 0, a, xtol=1e-15, rtol=1e-14)
    return x, 0.5 * K1 * x**2


def lower_surface(s, L, D, V):
    """Lower adiabatic energy at the scaled coordinate s = x/a."""
    e1, e2 = L * s**2, L * (s - 1) ** 2 + D
    return 0.5 * (e1 + e2) - np.sqrt(0.25 * (e1 - e2) ** 2 + V**2)


def stationary_points(L, D, V):
    """Scaled positions and energies of reactant well, top, product well."""
    positions = []
    for sign, low, high in ((1, -0.3, 0.3), (-1, 0.3, 0.7), (1, 0.7, 1.3)):
        found = minimize_scalar(
            lambda s: sign * lower_surface(s, L, D, V),
            bounds=(low, high), method="bounded", options={"xatol": 1e-10})
        positions.append(found.x)
    positions = np.array(positions)
    return positions, lower_surface(positions, L, D, V)


def transmission(U, h, E, h2m):
    """Numerov transmission; U is flat over two points at each end."""
    k_left = np.sqrt((E - U[0]) / h2m)
    k_right = np.sqrt((E - U[-1]) / h2m)
    g = h**2 / 12 * (U[:, None] - E[None, :]) / h2m
    psi_next = np.exp(1j * k_right * h)
    psi = np.ones_like(psi_next)
    for n in range(len(U) - 2, 0, -1):
        before = (psi * (2 + 10 * g[n]) - psi_next * (1 - g[n + 1]))
        before = before / (1 - g[n - 1])
        psi_next, psi = psi, before
    incoming = (psi_next - psi * np.exp(-1j * k_left * h))
    incoming = incoming / (2j * np.sin(k_left * h))
    return k_right / k_left / np.abs(incoming) ** 2


def h2m_of(mass):
    """hbar^2/(2 mass) in eV nm^2."""
    return const.hbar**2 / (2 * mass) / EV * 1e18


def quantum_of(K, mass):
    """Vibrational quantum in eV for curvature K in eV/nm^2."""
    return const.hbar * np.sqrt(K * EV * 1e18 / mass) / EV


def tunnelling_factor(L, D, V, a, mass, T, start):
    """Thermal quantum flux over classical over-barrier flux, both for
    motion on the lower adiabatic surface alone.
    Energies run upward from 'start' above the reactant well bottom."""
    s, e = stationary_points(L, D, V)
    n = 3000
    grid = np.linspace(s[0], s[2], n + 1)
    U = lower_surface(grid, L, D, V)
    U = np.concatenate(([U[0]] * 2, U, [U[-1]] * 2))
    E = np.linspace(e[0] + start, e[1] + 20 * KB * T, 801)
    P = transmission(U, a * (s[2] - s[0]) / n, E, h2m_of(mass))
    weight = P * np.exp(-(E - e[1]) / (KB * T))
    return simpson(weight, x=E) / (KB * T)


# ---------- parameters of the example ----------
L, D, a, T, V = 3.0, -0.4, 0.06, 500.0, 0.2
kT = KB * T
K = 2 * L / a**2
m_H = const.m_p
m_heavy = 12 * const.atomic_mass

# ---------- barrier as highest point of the lower envelope ----------
x_grid = np.linspace(0, a, 100001)
for ratio in (-0.9, -0.4, 0.0, 0.3, 0.8):
    Dt = ratio * L
    envelope = np.minimum(0.5 * K * x_grid**2,
                          0.5 * K * (x_grid - a) ** 2 + Dt)
    top = np.argmax(envelope)
    assert 0 < top < len(x_grid) - 1
    assert abs(envelope[top] - barrier_formula(L, Dt)) < 1e-4 * L
    assert abs(x_grid[top] / a - (L + Dt) / (2 * L)) < 2e-5

# beyond |D| = L the envelope has no interior top
D_out = -1.5 * L
envelope = np.minimum(0.5 * K * x_grid**2,
                      0.5 * K * (x_grid - a) ** 2 + D_out)
assert np.argmax(envelope) == 0 and np.all(np.diff(envelope) < 0)

# ---------- slope by finite differences of the found crossing ----------
step = 1e-3


def numeric_slope(K1, K2, D0):
    up = crossing(K1, K2, a, D0 + step)[1]
    down = crossing(K1, K2, a, D0 - step)[1]
    return (up - down) / (2 * step)


for Dt in (-2.0, D, 0.0, 1.5):
    assert abs(numeric_slope(K, K, Dt) - 0.5 * (1 + Dt / L)) < 1e-7
slope_zero = numeric_slope(K, K, 0.0)
slope_here = numeric_slope(K, K, D)

# L drifting with D changes the slope
drift = 0.2
shifted = [crossing(2 * (L + drift * d) / a**2, 2 * (L + drift * d) / a**2,
                    a, d)[1] for d in (step, -step)]
slope_drift = (shifted[0] - shifted[1]) / (2 * step)
assert abs(slope_drift - (0.5 + drift / 4)) < 1e-6

# unequal curvatures move the slope away from one half
K_ratio = 0.8
slope_unequal = numeric_slope(K, K_ratio * K, 0.0)
assert abs(slope_unequal - 1 / (1 + np.sqrt(K_ratio))) < 1e-6
assert abs(slope_unequal - 0.5) > 0.01
B_unequal = crossing(K, K_ratio * K, a, D)[1]

# ---------- classical rate from the phase-space flux ----------
x_cross, B = crossing(K, K, a, D)
B_reverse = B - D
assert abs(B_reverse - (L - D) ** 2 / (4 * L)) < 1e-10
quantum = quantum_of(K, m_H)
frequency = quantum * EV / const.h
rate = frequency * np.exp(-B / kT)
config = quad(lambda x: np.exp(-0.5 * K * x**2 / kT), -a, x_cross,
              points=[0.0], epsabs=1e-13)[0] * 1e-9
speed = np.sqrt(const.k * T / (2 * np.pi * m_H))
rate_flux = speed * np.exp(-B / kT) / config
assert abs(rate_flux / rate - 1) < 1e-4

change = -0.1
B_new = crossing(K, K, a, D + change)[1]
assert abs(B_new - B - slope_here * change - change**2 / (4 * L)) < 1e-7
gain_full = np.exp((B - B_new) / kT)
gain_linear = np.exp(-slope_here * change / kT)

# ---------- electronic coupling ----------
for Vt in (0.1, 0.2, 0.4, 0.8):
    e = stationary_points(L, 0.0, Vt)[1]
    assert abs(e[1] - e[0] - (L / 2 - Vt) ** 2 / L) < 1e-9
e_up = stationary_points(L, 0.02, V)[1]
e_down = stationary_points(L, -0.02, V)[1]
slope_coupled = ((e_up[1] - e_up[0]) - (e_down[1] - e_down[0])) / (
    (e_up[2] - e_up[0]) - (e_down[2] - e_down[0]))
assert abs(slope_coupled - 0.5) < 1e-6
coupled = {}
for Vt in (0.1, 0.2, 0.4):
    e = stationary_points(L, D, Vt)[1]
    coupled[Vt] = e[1] - e[0]
    assert coupled[Vt] < B
factor_coupling = np.exp((B - coupled[V]) / kT)

# ---------- quantised reactant vibration ----------
levels = (np.arange(200) + 0.5) * quantum
Q_quantum = np.sum(np.exp(-levels / kT))
factor_vibration = (kT / quantum) / Q_quantum
ratio_x = quantum / kT
assert abs(factor_vibration - 2 * np.sinh(ratio_x / 2) / ratio_x) < 1e-9

# ---------- transmission solver against the exact sech^2 barrier ----------
U0, w = 0.4, 0.01
xs = np.linspace(-12 * w, 12 * w, 6001)
E_test = np.array([0.1, 0.3, 0.5])
U_test = U0 / np.cosh(xs / w) ** 2
U_test = np.concatenate(([U_test[0]] * 2, U_test, [U_test[-1]] * 2))
h2m = h2m_of(m_H)
P_num = transmission(U_test, xs[1] - xs[0], E_test, h2m)
sinh2 = np.sinh(np.pi * np.sqrt(E_test / h2m) * w) ** 2
cosh2 = np.cosh(0.5 * np.pi * np.sqrt(4 * U0 * w**2 / h2m - 1)) ** 2
assert np.allclose(P_num, sinh2 / (sinh2 + cosh2), rtol=1e-4)

# ---------- tunnelling in the example ----------
kappa = tunnelling_factor(L, D, V, a, m_H, T, quantum / 2)
kappa_bottom = tunnelling_factor(L, D, V, a, m_H, T, 1e-4)
quantum_heavy = quantum_of(K, m_heavy)
kappa_heavy = tunnelling_factor(L, D, V, a, m_heavy, T, quantum_heavy / 2)
assert kappa > kappa_heavy > 1
total = factor_coupling * factor_vibration * kappa

print(f"reorganisation energy L            {L:.2f} eV")
print(f"reaction energy D                  {D:.2f} eV")
print(f"distance between minima a          {a:.3f} nm")
print(f"temperature T                      {T:.0f} K")
print(f"thermal energy kT                  {kT:.5f} eV")
print(f"curvature K                        {K:.1f} eV/nm^2")
print(f"crossing position x*               {x_cross:.4f} nm")
print(f"crossing fraction x*/a             {x_cross / a:.4f}")
print(f"forward barrier B                  {B:.4f} eV")
print(f"forward barrier B                  {B*EV*const.N_A/1e3:.1f} kJ/mol")
print(f"reverse barrier                    {B_reverse:.4f} eV")
print(f"barrier at D = 0                   {crossing(K, K, a, 0)[1]:.4f} eV")
print(f"Bronsted slope at D = 0            {slope_zero:.4f}")
print(f"Bronsted slope at example D        {slope_here:.4f}")
print(f"formula height at D = -1.5 L       {barrier_formula(L, D_out):.4f} eV")
print(f"proton vibrational quantum         {quantum:.4f} eV")
print(f"attempt frequency                  {frequency:.3e} 1/s")
print(f"classical rate                     {rate:.3e} 1/s")
print(f"change of D tried                  {change:.2f} eV")
print(f"new barrier                        {B_new:.4f} eV")
print(f"rate gain, full formula            {gain_full:.3f}")
print(f"rate gain, linear slope            {gain_linear:.3f}")
print(f"assumed drift dL/dD                {drift:.2f}")
print(f"slope at D = 0 with drift          {slope_drift:.4f}")
print(f"curvature ratio K2/K1              {K_ratio:.2f}")
print(f"slope at D = 0, unequal curvature  {slope_unequal:.4f}")
print(f"barrier B, unequal curvature       {B_unequal:.4f} eV")
for Vt, height in coupled.items():
    print(f"barrier with coupling V = {Vt:.1f} eV   {height:.4f} eV")
print(f"slope at D = 0 with V = {V:.1f} eV     {slope_coupled:.4f}")
print(f"rate factor from V = {V:.1f} eV        {factor_coupling:.1f}")
print(f"proton zero-point energy           {quantum / 2:.4f} eV")
print(f"rate factor, quantised vibration   {factor_vibration:.2f}")
print(f"tunnelling factor, proton          {kappa:.2f}")
print(f"same, energies from well bottom    {kappa_bottom:.2f}")
print(f"tunnelling factor, 12 u group      {kappa_heavy:.2f}")
print(f"product of the three rate factors  {total:.3e}")
print("tests ok")
```

Output:

```
reorganisation energy L            3.00 eV
reaction energy D                  -0.40 eV
distance between minima a          0.060 nm
temperature T                      500 K
thermal energy kT                  0.04309 eV
curvature K                        1666.7 eV/nm^2
crossing position x*               0.0260 nm
crossing fraction x*/a             0.4333
forward barrier B                  0.5633 eV
forward barrier B                  54.4 kJ/mol
reverse barrier                    0.9633 eV
barrier at D = 0                   0.7500 eV
Bronsted slope at D = 0            0.5000
Bronsted slope at example D        0.4333
formula height at D = -1.5 L       0.1875 eV
proton vibrational quantum         0.2630 eV
attempt frequency                  6.359e+13 1/s
classical rate                     1.334e+08 1/s
change of D tried                  -0.10 eV
new barrier                        0.5208 eV
rate gain, full formula            2.682
rate gain, linear slope            2.734
assumed drift dL/dD                0.20
slope at D = 0 with drift          0.5500
curvature ratio K2/K1              0.80
slope at D = 0, unequal curvature  0.5279
barrier B, unequal curvature       0.4728 eV
barrier with coupling V = 0.1 eV   0.4681 eV
barrier with coupling V = 0.2 eV   0.3808 eV
barrier with coupling V = 0.4 eV   0.2300 eV
slope at D = 0 with V = 0.2 eV     0.5000
rate factor from V = 0.2 eV        69.2
proton zero-point energy           0.1315 eV
rate factor, quantised vibration   3.46
tunnelling factor, proton          38.40
same, energies from well bottom    110.09
tunnelling factor, 12 u group      2.24
product of the three rate factors  9.184e+03
tests ok
```
